# Fractional translations, FFT grids and the symmetrization of densities in diamond: test program

```python
"""
Result under test: averaging a density over a space group by relabelling the
points of an N x N x N grid is exact only if N*w is integer for every
fractional translation w (N divisible by 4 for the cubic diamond cell), while
    F_sym(h) = mean over {W|w} of exp(-2 pi i h.w) F(W^T h)
is exact on any grid that holds the density without aliasing.
Symbols: u -> W u + w is an operation in lattice coordinates; h is an integer
reciprocal vector; F(h) is a Fourier coefficient of the density times the cell
volume (electrons). Translations are stored as integers in eighths of the cell.
Hartree atomic units. The model crystal has round parameters.
"""
import itertools
import numpy as np

# ---------------- space group found from the atomic positions ----------------
fcc = np.array([[0, 0, 0], [0, 4, 4], [4, 0, 4], [4, 4, 0]])
atoms = np.vstack([fcc, fcc + 2])
atom_set = {tuple(p) for p in atoms % 8}
rotations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        W = np.zeros((3, 3), int)
        for row in range(3):
            W[row, perm[row]] = signs[row]
        rotations.append(W)
group = []
for W in rotations:
    for target in atoms:            # the atom at the origin must land on an atom
        w = target % 8
        if {tuple(p) for p in (atoms @ W.T + w) % 8} == atom_set:
            group.append((W, w))
assert len(group) == 192


def smallest_grid(translations):
    return next(N for N in range(1, 65)
                if all(np.all((N * w) % 8 == 0) for w in translations))


to_primitive = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
for W in rotations:
    W_prim = to_primitive @ W @ np.linalg.inv(to_primitive)
    assert np.allclose(W_prim, np.round(W_prim))
bond_centre = np.array([1, 1, 1])
w_atom = [w for W, w in group]
w_bond = [w + W @ bond_centre - bond_centre for W, w in group]
N_cubic_atom = smallest_grid(w_atom)
N_cubic_bond = smallest_grid(w_bond)
N_prim_atom = smallest_grid([to_primitive @ w for w in w_atom])
N_prim_bond = smallest_grid([to_primitive @ w for w in w_bond])
assert (N_cubic_atom, N_cubic_bond, N_prim_atom, N_prim_bond) == (4, 4, 4, 2)

fourfold_z = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]])
screw_z = sorted({int(w[2]) for W, w in group if np.array_equal(W, fourfold_z)})
assert screw_z == [2, 6]
# an origin shift s changes w by W s - s, which has no z component here
assert np.all((fourfold_z - np.eye(3, dtype=int))[2] == 0)

# ---------------- densities of the model crystal ----------------
a = 10.0
volume = a**3
E_cut = 2.0
form_factor = {3: -0.10, 8: 0.02, 11: 0.04}
n_bands = 16
n_electrons = 2 * n_bands
k_first = np.array([0.1, 0.2, 0.3])
h_max = 6
axis = np.arange(-h_max, h_max + 1)
h_all = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)


def position(h):
    return (np.asarray(h) + h_max) @ np.array([(2*h_max + 1)**2, 2*h_max + 1, 1])


def sample(F, shape):
    """Values on the grid of the Fourier series with coefficients F."""
    box = np.zeros(shape, complex)
    np.add.at(box, tuple((h_all % np.array(shape)).T), F)
    return (np.fft.ifftn(box) * box.size).real


def analyse(values):
    """Fourier coefficients from grid values."""
    box = np.fft.fftn(values) / values.size
    return box[tuple((h_all % np.array(values.shape)).T)]


m_candidates = np.array(list(itertools.product(range(-5, 6), repeat=3)))


def density_of_k(k):
    kinetic = 0.5 * (2*np.pi/a)**2 * np.sum((m_candidates + k)**2, axis=1)
    keep = kinetic <= E_cut
    m = m_candidates[keep]
    dh = m[:, None, :] - m[None, :, :]
    h2 = np.sum(dh**2, axis=-1)
    structure = np.mean(np.exp(-2j*np.pi * (dh @ atoms.T) / 8), axis=-1)
    strength = np.zeros(h2.shape)
    for square, value in form_factor.items():
        strength[h2 == square] = value
    energy, vec = np.linalg.eigh(np.diag(kinetic[keep]) + strength * structure)
    shape = (18, 18, 18)
    total = np.zeros(shape)
    for band in range(n_bands):
        box = np.zeros(shape, complex)
        box[tuple((m % 18).T)] = vec[:, band]
        total += 2 * np.abs(np.fft.ifftn(box) * box.size)**2
    assert np.max(np.abs(m)) * 2 <= h_max
    return analyse(total), energy[n_bands] - energy[n_bands - 1], len(m)


F_one, _, n_waves = density_of_k(k_first)
F_star = np.zeros(len(h_all), complex)
gap = np.inf
for W in rotations:
    F_k, gap_k, _ = density_of_k(W @ k_first)
    F_star += F_k / len(rotations)
    gap = min(gap, gap_k)
assert gap > 1e-3
assert abs(F_star[position([0, 0, 0])] - n_electrons) < 1e-9


# ---------------- the two ways to symmetrize ----------------
def symmetrize_reciprocal(F):
    out = np.zeros(len(F), complex)
    for W, w in group:
        out += np.exp(-2j*np.pi * (h_all @ w) / 8) * F[position(h_all @ W)]
    return out / len(group)


def symmetrize_grid(values):
    """Relabel grid points; translations go to the nearest grid step."""
    N = values.shape[0]
    n = np.indices(values.shape).reshape(3, -1).T
    out = np.zeros(len(n))
    for W, w in group:
        step = (2*N*w + 8) // 16
        source = ((n - step) @ W) % N      # inverse of W is its transpose
        out += values[source[:, 0], source[:, 1], source[:, 2]]
    return out.reshape(values.shape) / len(group)


def rms_error(F, reference):
    """Root-mean-square density difference divided by the mean density."""
    return np.sqrt(np.sum(np.abs(F - reference)**2)) / n_electrons


error_unsymmetrized = rms_error(F_one, F_star)
assert error_unsymmetrized > 1e-4
F_rec = symmetrize_reciprocal(F_one)
assert rms_error(F_rec, F_star) < 1e-10

# the Fourier formula against the definition, at points of the 18-grid
points = np.array([[1, 2, 5], [0, 7, 3], [11, 4, 16], [9, 9, 2]]) / 18
direct = np.zeros(len(points), complex)
for W, w in group:
    moved = (points - w / 8) @ W
    direct += np.exp(2j*np.pi * moved @ h_all.T) @ F_one / len(group)
series = np.exp(2j*np.pi * points @ h_all.T) @ F_rec
definition_error = np.max(np.abs(direct - series)) / n_electrons
assert definition_error < 1e-11

table = []
grid_result = {}
for N in (14, 15, 16, 18, 20, 34):
    kept = sum(bool(np.all((N * w) % 8 == 0)) for W, w in group)
    values = sample(F_one, (N, N, N))
    grid_result[N] = analyse(symmetrize_grid(values))
    err_grid = rms_error(grid_result[N], F_star)
    err_rec = rms_error(symmetrize_reciprocal(analyse(values)), F_star)
    assert err_rec < 1e-10
    if N % 4 == 0:
        assert kept == len(group) and err_grid < 1e-10
    else:
        assert kept < len(group) and err_grid > 1e-4
    table.append((N, kept, err_grid, err_rec))
grid_error = {row[0]: row[2] for row in table}

uneven = (13, 15, 18)
error_uneven = rms_error(symmetrize_reciprocal(analyse(sample(F_one, uneven))), F_star)
assert error_uneven < 1e-10
low = np.max(np.abs(h_all), axis=1) <= 3
F_coarse = symmetrize_reciprocal(analyse(sample(F_one, (8, 8, 8))))
error_coarse = rms_error(F_coarse[low], F_star[low])
assert error_coarse > 1e-8

# ---------------- what rounding the quarter translations does ----------------
h_sum = h_all.sum(axis=1)
for N in (14, 18, 34):
    factor = 0.5 * (1 + np.exp(-1j*np.pi * h_sum / N))
    assert rms_error(grid_result[N], factor * F_star) < 1e-10
inversion_image = np.exp(-2j*np.pi * h_sum / 4) * F_one[position(-h_all)]
assert rms_error(inversion_image, F_one) < 1e-10
ratio_errors = grid_error[34] / grid_error[18]
assert abs(ratio_errors / (18/34) - 1) < 0.05
i_plus, i_minus = position([1, 1, 1]), position([-1, 1, 1])
damp_plus = abs(grid_result[18][i_plus] / F_star[i_plus])
damp_minus = abs(grid_result[18][i_minus] / F_star[i_minus])
assert abs(damp_plus - np.cos(np.pi*3/36)) < 1e-9
assert abs(damp_minus - np.cos(np.pi/36)) < 1e-9
rounded_step = (2*18*2 + 8) // 16
twice = analyse(symmetrize_grid(sample(grid_result[18], (18, 18, 18))))
change_twice = rms_error(twice, grid_result[18])
assert change_twice > 1e-4

# ---------------- a nonlinear function on the grid ----------------
violation = {}
for N in (16, 18, 20):
    rho = sample(F_star, (N, N, N)) / volume
    assert rho.min() > 0
    V = analyse(-(3 * rho / np.pi)**(1/3))
    violation[N] = np.max(np.abs(V - symmetrize_reciprocal(V)))
assert violation[18] > 1e-9
assert violation[16] < 1e-13 and violation[20] < 1e-13

# ---------------- report ----------------
print(f"operations in the cubic cell: {len(group)}")
print("fourfold z operation, w_z (cell edges):", [z / 8 for z in screw_z])
print("N must be a multiple of:")
print(f"  cubic cell, atom at origin: {N_cubic_atom}")
print(f"  cubic cell, bond centre at origin: {N_cubic_bond}")
print(f"  primitive cell, atom at origin: {N_prim_atom}")
print(f"  primitive cell, bond centre at origin: {N_prim_bond}")
print(f"cell edge: {a:.1f} bohr; cutoff: {E_cut:.1f} hartree")
print(f"electrons per cell: {n_electrons}; plane waves: {n_waves}")
for square, value in form_factor.items():
    print(f"form factor at |h|^2 = {square}: {value:.2f} hartree")
print("k in units of 2 pi/a:", k_first.tolist(), "; star members:", len(rotations))
print(f"smallest gap above band {n_bands} on the star: {gap:.4f} hartree")
print("errors: rms density difference / mean density, against the star")
print(f"one k, not symmetrized: {error_unsymmetrized:.5f}")
print("N, operations keeping the grid, grid error, reciprocal error")
for N, kept, err_grid, err_rec in table:
    print(f"  {N:2d}  {kept:3d}  {err_grid:.3e}  {err_rec:.1e}")
print(f"reciprocal, grid 13 x 15 x 18: {error_uneven:.1e}")
print(f"reciprocal, grid 8 x 8 x 8, |h_i| <= 3 only: {error_coarse:.2e}")
print(f"Fourier formula against definition, relative: {definition_error:.1e}")
print(f"N = 18: quarter cell = {18/4:.1f} steps, rounded to {rounded_step}")
print(f"N = 18: four rounded screws move {4*rounded_step} steps, cell has 18")
print(f"N = 18: half a grid step: {a/36:.4f} bohr along each axis")
print("moduli of F in electrons: (1,1,1), (-1,1,1)")
for label, F in (("one k", F_one), ("star", F_star), ("reciprocal", F_rec),
                 ("grid N = 18", grid_result[18])):
    print(f"  {label}: {abs(F[i_plus]):.5f}, {abs(F[i_minus]):.5f}")
print(f"rounding factors, N = 18: {damp_plus:.5f}, {damp_minus:.5f}")
print(f"grid error ratio N = 34 to N = 18: {ratio_errors:.4f}; 18/34 = {18/34:.4f}")
print(f"N = 18, change on a second grid symmetrization: {change_twice:.3e}")
print("exchange potential, largest symmetry violation (hartree):")
for N, value in violation.items():
    print(f"  N = {N}: {value:.2e}")
print("finished without a failed check")
```

It prints:

```
operations in the cubic cell: 192
fourfold z operation, w_z (cell edges): [0.25, 0.75]
N must be a multiple of:
  cubic cell, atom at origin: 4
  cubic cell, bond centre at origin: 4
  primitive cell, atom at origin: 4
  primitive cell, bond centre at origin: 2
cell edge: 10.0 bohr; cutoff: 2.0 hartree
electrons per cell: 32; plane waves: 132
form factor at |h|^2 = 3: -0.10 hartree
form factor at |h|^2 = 8: 0.02 hartree
form factor at |h|^2 = 11: 0.04 hartree
k in units of 2 pi/a: [0.1, 0.2, 0.3] ; star members: 48
smallest gap above band 16 on the star: 0.0677 hartree
errors: rms density difference / mean density, against the star
one k, not symmetrized: 0.04556
N, operations keeping the grid, grid error, reciprocal error
  14   96  1.307e-01  8.7e-16
  15   24  6.429e-02  8.6e-16
  16  192  1.117e-15  7.7e-16
  18   96  1.027e-01  9.0e-16
  20  192  7.297e-16  5.9e-16
  34   96  5.499e-02  8.7e-16
reciprocal, grid 13 x 15 x 18: 8.8e-16
reciprocal, grid 8 x 8 x 8, |h_i| <= 3 only: 1.36e-03
Fourier formula against definition, relative: 2.2e-15
N = 18: quarter cell = 4.5 steps, rounded to 5
N = 18: four rounded screws move 20 steps, cell has 18
N = 18: half a grid step: 0.2778 bohr along each axis
moduli of F in electrons: (1,1,1), (-1,1,1)
  one k: 5.75906, 5.99736
  star: 5.98746, 5.98746
  reciprocal: 5.98746, 5.98746
  grid N = 18: 5.78344, 5.96467
rounding factors, N = 18: 0.96593, 0.99619
grid error ratio N = 34 to N = 18: 0.5354; 18/34 = 0.5294
N = 18, change on a second grid symmetrization: 2.126e-02
exchange potential, largest symmetry violation (hartree):
  N = 16: 1.28e-15
  N = 18: 9.22e-08
  N = 20: 6.66e-16
finished without a failed check
```
